**Intercept points from voltage-dependent responsivity**

**Premises and conventions**

A photodiode under reverse bias delivers its photocurrent to a resistance R_L. The reverse voltage V across the junction is counted positive. Unmodulated light of power P₀ sets the quiescent current I₀ and the quiescent voltage V₀. Modulation adds p to the optical power, i to the current and v to the junction voltage. The premises are these.

1. The current follows light and voltage without delay: I₀ + i = ℛ(V₀ + v)(P₀ + p).
2. Near V₀ the responsivity is the quadratic ℛ = ℛ₀(1 + av + bv²), with a in V⁻¹ and b in V⁻².
3. The load is R_L at every frequency contained in i, including zero frequency. A rise of current lowers the reverse voltage, so v = −R_L i.
4. The coefficients satisfy 1 + aR_L I₀ > 0.

Because v is measured from the quiescent point, I₀ = ℛ₀P₀. Let x = ℛ₀p be the current modulation that a constant responsivity would give. With the abbreviations s = aR_L and g = bR_L², the premises combine into

I₀ + i = (I₀ + x)(1 − si + gi²).  (1)

The diode voltage thus depends on the current it helps to determine, and this feedback generates the distortion.

**Solving for the current**

Subtracting I₀ from both sides of (1) and expanding the product gives

i = x − sI₀i + gI₀i² − sxi + gxi².

The terms that contain I₀ are the d.c. loading terms: they arise because the voltage swing also modulates the response to the steady light. Collect the terms linear in i alone on the left, divide by D = 1 + sI₀, and define

y = x/D,  u = gI₀/D.

Since gx/D = gy and sx/D = sy, the result is

i = y − syi + ui² + gyi².  (2)

At y = 0 equation (2) has the solution i = 0, and the derivative of i − ui² with respect to i equals 1 there. By the implicit function theorem, the solution that vanishes with y has a power series

i = y + k₂y² + k₃y³ + …

The coefficients follow by matching powers of y in (2).

Second order: −syi contributes −sy², and ui² contributes uy². The term gyi² starts at third order. Hence

k₂ = −(s − u).

Third order: −syi contributes −sk₂y³. In ui² the cross term of y and k₂y² contributes 2uk₂y³. The last term contributes gy³. Hence

k₃ = −(s − 2u)k₂ + g = (s − u)(s − 2u) + g.

When the d.c. loading terms are neglected, D → 1 and u → 0, so y → x and

i = x − aR_L x² + (a² + b)R_L² x³ + …  (3)

The a² part of the cubic term comes from feeding the second-order current back through the linear voltage coefficient. The b part comes from the curvature of the responsivity acting on the first-order current.

**Two-tone products**

Let x = A(cos ω₁t + cos ω₂t), with frequencies chosen so that the products considered below coincide with no other product up to third order. The optical power cannot be negative, which requires A ≤ I₀/2. This is compatible with small d.c. loading, because the series coefficients do not depend on A and A may be taken as small as needed.

The first-order output has amplitude B = A/D at each tone. In y² the cross term is

2B² cos ω₁t cos ω₂t = B²[cos(ω₁ + ω₂)t + cos(ω₁ − ω₂)t],

so each second-order intermodulation product has amplitude |k₂|B².

In y³ the term 3B³ cos²ω₁t cos ω₂t contains (3/2)B³ cos 2ω₁t cos ω₂t, since cos²ω₁t = (1 + cos 2ω₁t)/2. Splitting this product into sum and difference frequencies gives (3/4)B³ at 2ω₁ − ω₂. The third-order product therefore has amplitude (3/4)|k₃|B³.

**Intercept points**

The output intercept point is the power per tone in R_L at which the leading-order fundamental, extrapolated, equals one extrapolated intermodulation product. OIP2 refers to the product at ω₁ + ω₂ and OIP3 to the product at 2ω₁ − ω₂. A current of amplitude B delivers the mean power R_L B²/2.

For second order, B = |k₂|B² gives B = 1/|k₂|. For third order, B = (3/4)|k₃|B³ gives B² = 4/(3|k₃|). Inserting these amplitudes into the power gives

OIP2 = R_L/[2(s − u)²],
OIP3 = 2R_L/[3|(s − u)(s − 2u) + g|].  (4)

For negligible d.c. loading, u → 0. With s = aR_L and g = bR_L² these become

OIP2 = 1/(2a²R_L),
OIP3 = 2/(3|a² + b|R_L),  (5)

for a ≠ 0 and a² + b ≠ 0 respectively.

**Cancellation of the third order**

In (3) the cubic term vanishes when b = −a². Since a² is positive for a ≠ 0, the cancellation needs a responsivity that is concave in voltage. The second-order product is unaffected, because b does not enter it in this limit.

D.c. loading shifts the null. Setting g = −s² gives u = −s²I₀ to first order in I₀, and k₃ = −3su + 2u² then equals 3s³I₀ to that order. The condition k₃ = 0 becomes, to first order in I₀,

b = −a²(1 + 3aR_L I₀).

**Coefficients from electroabsorption**

Consider a modified uni-travelling-carrier diode in which an undepleted and a depleted InGaAs layer absorb the light. Its total absorbance τ is defined by the single-pass absorbed fraction 1 − exp(−τ). The bias changes the field in the depleted layer, and the Franz–Keldysh effect makes the absorption there depend on that field. Near V₀ let

τ = τ₀ + τ₁v + τ₂v².

Assume that each absorbed photon drives one electron through the external circuit, and that a fixed fraction T of the incident power enters the absorber. Then, with e the elementary charge and λ the vacuum wavelength,

ℛ = T(eλ/hc)[1 − exp(−τ)].

To second order in v,

exp(−τ) = exp(−τ₀)[1 − τ₁v − (τ₂ − τ₁²/2)v²].

Dividing ℛ by its value at v = 0 and using exp(−τ₀)/[1 − exp(−τ₀)] = 1/[exp(τ₀) − 1] gives

a = τ₁/[exp(τ₀) − 1],
b = (τ₂ − τ₁²/2)/[exp(τ₀) − 1].  (6)

Terms beyond second order in v are dropped, in accordance with premise 2.

**Numerical illustration**

Take a model diode of this kind at λ = 1550 nm with R_L = 50 Ω. The following parameters are assumed: T = 0.7, τ₀ = 0.7, τ₁ = 0.005 V⁻¹, τ₂ = −0.0001 V⁻² and P₀ = 40 mW.

The responsivity is ℛ₀ = 0.441 A/W, so the quiescent current is I₀ = 17.6 mA. Equation (6) gives

a = 0.00493 V⁻¹,
b = −1.11 × 10⁻⁴ V⁻²,
a² + b = −8.66 × 10⁻⁵ V⁻².

The negative sum shows that the curvature contribution outweighs the feedback contribution. From (5),

OIP2 = 411 W, or 56.1 dBm,
OIP3 = 154 W, or 51.9 dBm,

where dBm denotes decibels relative to one milliwatt.

To check the neglect of d.c. loading, insert the same parameters into (4). This gives OIP2 = 395 W and OIP3 = 157 W. Each differs from its value in (5) by less than one twentieth.

For an assumed tone amplitude A = 5 mA, the condition A ≤ I₀/2 is met. The power per tone is P₁ = R_L B²/2 = 0.620 mW. The ratio of third-order to fundamental amplitude is (3/4)|k₃|B² = P₁/OIP3, with OIP3 from (4). Each third-order product at 2ω₁ − ω₂ therefore lies 108.0 dB below a fundamental tone.

With a held fixed, the null without d.c. loading would require b = −2.43 × 10⁻⁵ V⁻². The first-order loading correction moves this to b = −2.46 × 10⁻⁵ V⁻².